Finding a pair potential from a crystal's cohesive-energy curve by lattice inversion

**A pair potential from a cohesive-energy curve: Chen–Möbius lattice inversion**

Suppose the energy per atom E(x) of an fcc crystal is known as a function of the nearest-neighbour distance x, measured from free atoms, and a pair potential φ(r) is wanted that reproduces it. Counting only the twelve nearest neighbours gives E(x) = 6φ(x), that is φ(r) = E(r)/6. This guess is exact if E vanishes at √2 x and beyond. If E is still negative there, the further shells of the crystal also feel the attraction and the energy comes out too low. Take the model curve defined below, with E = −4 eV at its minimum x₀, −1.54845 eV at √2 x₀ and −0.47956 eV at √3 x₀. The six second neighbours add ½·6·(−1.54845/6) = −0.774 eV, the twenty-four third neighbours add ½·24·(−0.47956/6) = −0.959 eV, and every further shell adds another negative amount. The crystal that should have −4 eV has less than −5.73 eV. The potential that does reproduce the curve has φ(x₀) = −0.33683 eV, about half of the guess −0.66667 eV. The difficulty is that E at one spacing involves φ at infinitely many distances.

**Four shells by hand**

The assumption is that the energy is a sum over pairs, with all sites equivalent and the crystal scaled uniformly. A shell at squared distance u x² holding r(u) atoms then contributes ½ r(u) φ(√u x) per atom, the ½ because each bond is shared by two atoms:

E(x) = ½ Σ_u r(u) φ(√u x)   (1)

The first shell has u = 1 and r(1) = Z, the coordination number.

The fcc sites are (a/2)(i, j, k) with i + j + k even. The nearest has (1,1,0), so x² = a²/2, and a general site has squared distance (a²/4)(i² + j² + k²) = x²(i² + j² + k²)/2. An integer and its square have the same parity, so i + j + k is even exactly when i² + j² + k² is even. Hence u is an integer n, and

r(n) = r₃(2n)

where r₃(m) counts the integer triples with i² + j² + k² = m. For 2n = 2 the triples are of type (1,1,0): 3 places for the zero and 4 sign choices give 12. For 4, type (2,0,0) gives 3·2 = 6. For 6, type (2,1,1) gives 3·8 = 24. For 8, type (2,2,0) gives 12.

Write φₙ = φ(√n x) and Eₙ = E(√n x) at one fixed x, and suppose for the moment that φₙ = 0 for n ≥ 5. Equation (1) holds at every spacing, so it can be written at x, √2 x, √3 x and 2x. At spacing √m x the shell n sits at √n √m x = √(nm) x, so indices multiply:

2E₁ = 12φ₁ + 6φ₂ + 24φ₃ + 12φ₄
2E₂ = 12φ₂ + 6φ₄
2E₃ = 12φ₃
2E₄ = 12φ₄

The system is triangular and is solved from the bottom. The last two lines give φ₄ = E₄/6 and φ₃ = E₃/6. The second gives φ₂ = E₂/6 − φ₄/2 = E₂/6 − E₄/12. The first gives

φ₁ = E₁/6 − φ₂/2 − 2φ₃ − φ₄
 = E₁/6 − E₂/12 + E₄/24 − E₃/3 − E₄/6
 = E₁/6 − E₂/12 − E₃/3 − E₄/8

This has the form φ(x) = 2Σ I(n) E(√n x) with I(1) = 1/12, I(2) = −1/24, I(3) = −1/6, I(4) = −1/16. The coefficients contain nothing of E; they belong to the lattice. I(4) has two parts: the direct removal of the fourth shell, −E₄/6, and the correction +E₄/24, which arises because subtracting the second shell through E₂ also subtracts the second shell of the dilated crystal, and 2·2 = 4. Extending the range of φ adds rows and columns with larger index and leaves these four coefficients unchanged, since an index n is reached only from its divisors.

For numbers, take the Rose universal binding curve with round model parameters,

E = −E₀ (1 + a) e^(−a),  a = (r_ws − r₀)/l

with E₀ = 4 eV, r₀ = 1.5 Å, l = 0.3 Å, where r_ws is the radius of a sphere with the volume per atom. Under uniform scaling r_ws is proportional to x, so at √n x₀ one has a = (r₀/l)(√n − 1) = 5(√n − 1). The four terms 2I(n)Eₙ at x₀ are

n = 1: (1/6)(−4.00000) = −0.66667 eV
n = 2: (−1/12)(−1.54845) = +0.12904 eV
n = 3: (−1/3)(−0.47956) = +0.15985 eV
n = 4: (−1/8)(−0.16171) = +0.02021 eV

They sum to −0.35757 eV. The series carried to n = 150 gives −0.33683 eV, so the terms beyond n = 4 add +0.02074 eV, 6% of the converged value.

**The general recursion**

Define the dilation T_u by (T_u f)(x) = f(√u x). Applying two in turn gives f(√u √v x), so T_u T_v = T_uv. Equation (1) reads 2E = Rφ with R = Σ r(u) T_u. The inverse is sought in the same form, Σ I(u) T_u. The product of two shell values need not be a shell value, so the index set must be enlarged to S, the set of all finite products of shell values, with r = 0 on the added points. S has finitely many points below any bound N: every factor other than 1 is at least the second-shell value u₂ > 1, so a product below N has at most ln N / ln u₂ such factors, each taken from the finitely many shells below N. S can therefore be ordered.

Multiplying the two series and collecting the terms with the same product,

(Σ_v I(v) T_v)(Σ_w r(w) T_w) = Σ_u [ Σ_{vw=u} I(v) r(w) ] T_u

and this is the identity T₁ when

Σ_{vw=u} I(v) r(w) = δ(u, 1)   (2)

For u = 1 the only factorization is v = w = 1, so I(1) Z = 1. For u > 1 the term w = 1 is I(u) Z, and moving the rest to the right gives

I(1) = 1/Z,  I(u) = −(1/Z) Σ_{vw=u, w>1} I(v) r(w)   (3)

Every v on the right is smaller than u, so (3) fixes the coefficients one by one and has exactly one solution. Acting with Σ I T on 2E = Rφ gives the inversion formula

φ(x) = 2 Σ_{u∈S} I(u) E(√u x)   (4)

For a linear chain u = n², r = 2, and (2) becomes Σ_{d|n} 2I(d²) = δ(n, 1), which is the defining relation of the Möbius function μ; there 2I(n²) = μ(n), whence the name of the method.

The algorithm builds S and I together. Keep a priority queue of points, starting with u = 1, and an accumulator for each point. Remove the smallest u; set I(u) = 1/Z if u = 1 and I(u) = −(accumulator of u)/Z otherwise. For each shell w > 1 with uw ≤ N, insert uw in the queue if it is new and add I(u) r(w) to its accumulator. All contributions to a point come from smaller points, so its accumulator is complete when it is removed. The values u are kept as exact fractions, because the test of whether two products coincide must be exact.

**The fcc coefficients**

For fcc all u are integers and (3) is a sum over divisors:

I(n) = −(1/12) Σ_{d|n, d<n} I(d) r(n/d)   (5)

For a prime q the only divisor below q is 1, so I(q) = −r(q)/144; with r(7) = 48 this gives I(7) = −1/3. For a product of distinct primes q, q′ the divisors are 1, q, q′:

I(qq′) = −(1/12)[ r(qq′)/12 − r(q) r(q′)/144 − r(q′) r(q)/144 ] = −r(qq′)/144 + 2 r(q) r(q′)/1728

With r(6) = 8 this gives I(6) = −8/144 + 2·6·24/1728 = −1/18 + 1/6 = 1/9. With r(10) = 24 and r(5) = 24 it gives I(10) = −1/6 + 1/6 = 0: an occupied shell with a vanishing coefficient. With r(14) = 0 it gives I(14) = 2·6·48/1728 = 1/3: an empty shell with a coefficient four times I(1).

The shell n = 14 is empty for an arithmetic reason. Squares leave the remainders 0, 1 or 4 on division by 8, and no three of these add to 7, so 8b + 7 is never a sum of three squares. If a sum of three squares is divisible by 4, all three numbers are even, because each odd square leaves the remainder 1 on division by 4 and at most three such remainders occur; dividing by 4 then gives a representation of the quarter. So r₃ vanishes at 4^c(8b + 7), and the fcc shell n is empty when 2n has this form with c ≥ 1: n = 14, 30, 46, 56, 62 and so on. That no other shell is empty is Legendre's three-square theorem, which the numerical check confirms up to n = 150. Granted this, an empty n equals 2^(2c−1)(8b + 7), which is never prime, so all primes are shells and S is the set of all positive integers. The method itself does not need the theorem: (5) may be run over all integers in any case, because on a larger closed set (3) has the unique solution that equals I on S and zero elsewhere.

**Other lattices**

Simple cubic has u = i² + j² + k², r(n) = r₃(n), Z = 6. Then I(2) = −12/36 = −1/3 and I(4) = −(1/6)[(1/6)·6 + (−1/3)·12] = 1/2. The number 7 is prime and not a shell, so it lies outside S.

The bcc sites are (a/2)(i, j, k) with i, j, k of equal parity, x² = 3a²/4, so u = m/3 with m = i² + j² + k². Three odd squares give m ≡ 3 mod 8, three even ones m ≡ 0 mod 4, and by the remainders above these classes of m admit no mixed parity. With Z = 8 and r(4/3) = 6,

I(4/3) = −6/64 = −3/32
I(16/9) = −(1/8)(−3/32)(6) = 9/128
I(64/27) = −(1/8)(9/128)(6) = −27/512

The points 16/9 and 64/27 carry no atoms, since 3u is not an integer, yet they come before the third shell at 8/3.

Ideal hcp stacks triangular layers at spacing √(2/3) x, alternate layers shifted by one third of the sum of the two in-plane vectors. An in-plane vector (α, β) has squared length α² + αβ + β². In layer λ this gives u = i² + ij + j² + 2λ²/3 for even λ; for odd λ the replacement i → i + 1/3, j → j + 1/3 adds i + j + 1/3. The first two shells, 12 and 6, coincide with fcc, so I(1) and I(2) do too. The first difference is the pair of sites λ = ±2, i = j = 0 at u = 8/3, with I(8/3) = −2/144 = −1/72. The product 2·(8/3) = 16/3 is empty and has I(16/3) = −(1/12)[(−1/24)·2 + (−1/72)·6] = 1/72.

Up to u = 150 the shells number 139, 328, 150 and 127 for fcc, hcp, bcc and sc, and S has 150, 754, 631 and 141 points. The added points cannot be dropped. As a test, a Morse potential (depth 0.3 eV, α = 1.5 Å⁻¹, minimum at r_e = 2.8 Å) is summed over explicit atomic positions on each lattice and the four curves are inverted; the largest deviation from the Morse function at r = 2.4, 2.8 and 3.5 Å is 2.6·10⁻¹⁵ eV. If the terms of (4) at empty points are omitted, the error is −2Σ I(u)E(√u r) over those points. At r_e it is 2.4·10⁻⁵ eV for fcc, where the first omitted distance is √14 r, and 0.1255 eV for bcc, 42% of the well depth, where it is only 4r/3.

**When the series is valid**

Collecting terms to reach (2) rearranged a double infinite sum, and this needs a condition on the decay. For functions on x ≥ x_min define ‖f‖ = sup x^p |f(x)|. Since √u x ≥ x_min as well,

x^p |f(√u x)| = u^(−p/2) (√u x)^p |f(√u x)| ≤ u^(−p/2) ‖f‖

so ‖T_u f‖ ≤ u^(−p/2)‖f‖. Introduce the lattice sum L_p = Σ r(u) u^(−p/2), the sum of d^(−p) over all sites at x = 1. The number of sites within a radius grows as its cube, so L_p converges for p > 3, diverges as p → 3, and falls steadily to Z as p → ∞. There is thus one p* with L_p* = 2Z. Split R = Z(1 + K), K = (1/Z) Σ_{u>1} r(u) T_u. Then ‖Kf‖ ≤ η‖f‖ with η = (L_p − Z)/Z, and η < 1 exactly when p > p*.

In that case the series (1/Z) Σ_k (−K)^k converges in the norm, and multiplying it by Z(1 + K) telescopes to 1, so it is R⁻¹. Expanding K^k gives products of k shells with positive weights. Because (vw)^(−p/2) = v^(−p/2) w^(−p/2), the weighted sum of the coefficients of K^k is η^k. The collected coefficient of T_u satisfies (2) and so equals I(u), and taking absolute values,

Σ |I(u)| u^(−p/2) ≤ (1/Z) Σ_k η^k = 1/[Z(1 − η)] = 1/(2Z − L_p)   (6)

Three things follow for |E| ≤ C x^(−p) with p > p*. The series (4) converges absolutely and ‖φ‖ ≤ 2‖E‖/(2Z − L_p). The double sum obtained by putting (4) into (1) is bounded by L_p times (6), so it may be rearranged and (1) holds. The solution is the only one with finite norm, since the difference g of two solutions obeys g = −Kg, so ‖g‖ ≤ η‖g‖ and g = 0. For the truncation at N pick p′ with p* < p′ < p; for u > N one has u^(−p/2) ≤ N^(−(p−p′)/2) u^(−p′/2), and (6) at p′ gives

Σ_{u>N} |I(u)| u^(−p/2) ≤ N^(−(p−p′)/2) / (2Z − L_p′)   (7)

The error in φ(x) is at most 2‖E‖x^(−p) times this.

To locate p* one needs L_p near p = 4, where the direct sum converges slowly. With s = p/2, the substitution τ = πd²t in the integral for Γ(s) gives

Γ(s) π^(−s) d^(−2s) = ∫₀^∞ t^(s−1) e^(−πd²t) dt

Sum over the sites d ≠ 0 and split the integral at t = 1. With E_ν(z) = ∫₁^∞ y^(−ν) e^(−zy) dy the upper part is Σ E_{1−s}(πd²). In the lower part the integrand is t^(s−1)(θ(t) − 1), where θ includes the site d = 0. The sum of a Gaussian over a lattice is periodic under a shift; its Fourier coefficients are the Gaussian's transform t^(−3/2) e^(−πk²/t) divided by the cell volume v_c, at the vectors k having integer scalar products with all lattice vectors. Evaluating at each basis position b,

θ(t) = (1/v_c) t^(−3/2) Σ_k F(k) e^(−πk²/t),  F(k) = Σ_b cos(2π k·b)

where the sine parts cancel between k and −k. The −1 integrates to −1/s. The term k = 0, with F equal to the number n_b of basis sites, gives (n_b/v_c)/(s − 3/2) for p > 3. For k ≠ 0 the change t = 1/y turns t^(s−5/2) dt into y^(1/2−s) dy on (1, ∞). Altogether

L_p = [π^s/Γ(s)] { Σ_{d≠0} E_{1−s}(πd²) − 1/s + (n_b/v_c)/(s − 3/2) + (1/v_c) Σ_{k≠0} F(k) E_{s−1/2}(πk²) }

Both sums fall off like Gaussians. This yields p* = 4.0845 for fcc and for hcp (equal to the digits shown), 4.5790 for sc and 4.7229 for bcc. Exponential tails and r⁻⁶ tails are covered on all four lattices.

Power laws give a sharp test. For φ = r^(−p), (1) gives E = ½ L_p x^(−p), and (4) returns φ only if Σ I(u) u^(−p/2) = 1/L_p. For fcc, L₆ = 14.453921 and 1/L₆ = 0.069185379, while the coefficients summed to n = 3000 give 0.069185380; L₁₂ = 12.131880 gives 0.082427454 both ways. With p′ = 4.5, L = 19.68046, the right side of (6) is 1/(24 − 19.68046) = 0.23151 against a partial sum 0.13809, and (7) allows 5.7·10⁻⁴ for p = 6. The observed difference of about 10⁻⁹ is far inside this bound, which ignores the signs of the I(n) and is also loose for their absolute values.

The condition p > p* is sufficient, and the argument above proves nothing for 3 < p ≤ p*. The way uniqueness could fail there is visible from the power law: if L_p vanishes at some complex p with real part above 3, the oscillating function Re r^(−p) has zero lattice energy at every spacing and can be added to any solution. For p ≤ 3, as for a bare Coulomb tail, (1) itself does not converge absolutely. A curve whose zero is not the free-atom limit tends to a nonzero constant and has infinite norm for every p > 0.

**One curve, different lattices**

To invert one curve E(r_ws) on several lattices, x must be expressed through the volume. If v is the volume per atom at x = 1, then (4π/3) r_ws³ = v x³, so x = κ r_ws with κ = (4π/3v)^(1/3): 1.80940 for fcc and hcp, 1.75888 for bcc, 1.61199 for sc.

The statement is the following. Let E decay faster than every power and not vanish identically beyond any finite r_ws. Then the potentials φ_A and φ_B from two of these lattices differ somewhere on every half-line r ≥ r_min. Suppose they were equal to one φ there. Both lattice sums equal E, so for all ρ = r_ws large enough that every distance exceeds r_min, say ρ ≥ ρ₀,

Σ_t c(t) φ(tρ) = 0

where t runs over the values κ√u of both lattices and c(t) is the occupancy in A minus that in B. Let t₁ be the smallest t with c ≠ 0 and t₂ the next. If the κ differ, t₁ is the smaller κ and |c(t₁)| is that lattice's Z; for fcc and hcp t₁ = κ√(8/3) and |c| = 2. Solving for φ(t₁ρ) and taking the norm on r ≥ t₁ρ₀ as before,

‖φ‖ ≤ ϑ_p ‖φ‖,  ϑ_p = Σ_{t>t₁} |c(t)/c(t₁)| (t/t₁)^(−p)

ϑ₄ is finite and ϑ_p ≤ (t₂/t₁)^(−(p−4)) ϑ₄, so ϑ_p < 1 for large p. The norm is finite for every p > p* by the bound that follows (6). Hence φ = 0 for r ≥ t₁ρ₀, and (1) makes E vanish beyond a finite r_ws, against the assumption.

The second assumption is necessary, and the proof relies on the first. A curve that is zero for x ≥ √(8/3) x_min gives identical fcc and hcp potentials on r ≥ x_min, because (4) then uses only u = 1 and 2. For a pure power law E = C r_ws^(−p), (4) gives φ = 2C κ^p r^(−p)/L_p, so two lattices would agree if κ^p/L_p happened to coincide, which the argument does not exclude.

For the Rose curve the volume at the minimum is V₀ = 4πr₀³/3 = 14.1372 Å^3 and x₀ = κ r₀, for fcc 1.80940·1.5 = 2.7141 Å. Inversion to u = 150 gives

fcc: x₀ = 2.7141 Å, well at 3.0120 Å, depth −0.43279 eV
hcp: x₀ = 2.7141 Å, well at 3.0119 Å, depth −0.43277 eV
bcc: x₀ = 2.6383 Å, well at 3.0121 Å, depth −0.43607 eV
sc: x₀ = 2.4180 Å, well at 2.8615 Å, depth −0.58316 eV

Each potential, summed over explicit positions of its own lattice at three volumes, returns the Rose energy to 5.8·10⁻¹⁵ eV. The Rose tail is exponential, so by the convergence argument (1) holds at every volume and not only at these three; the potential must therefore return the bulk modulus too. Near a = 0, (1 + a)e^(−a) = 1 − a²/2 + …, so d²E/dr_ws² = E₀/l². At the minimum the first derivative vanishes, so d²E/dV² = (E₀/l²)/(4πr₀²)², and

B = V₀ d²E/dV² = (4πr₀³/3) E₀/(16π² r₀⁴ l²) = E₀/(12π r₀ l²) = 4/(12π·1.5·0.09) = 0.78595 eV/Å^3

or 125.9 GPa; a finite difference of the fcc pair sum gives 0.78595 eV/Å^3. All four wells lie outside x₀. Differentiating (1) at the minimum gives Zφ′(x₀) = −Σ_{u>1} r(u)√u φ′(√u x₀), so if φ is rising at the outer shells, as an attractive tail does, the nearest neighbours are pushed onto the falling, repulsive side of the well.

The theorem says that the potentials differ, not by how much. On a grid from 2 to 5 Å the largest difference from the fcc potential is 0.00064 eV for hcp, 0.00961 eV for bcc and 0.31748 eV for sc, that is 0.15%, 2.2% and 73% of the fcc well depth. Placed on the other lattices at V₀, the fcc potential gives −3.99990 eV (hcp), −3.98322 eV (bcc) and −3.11062 eV (sc) instead of −4 eV. The closeness of bcc to fcc is unexpected, since Z falls from 12 to 8 and the coefficients share nothing. It is not a match of the near shells alone: with the fcc potential at V₀, the twelve nearest neighbours of fcc contribute −2.021 eV, while the eight first and six second neighbours of bcc contribute −2.362 eV. The farther shells, which give −1.979 eV in fcc and −1.621 eV in bcc, bring the totals together. The closeness is not uniform in relative terms: at large r the first term of (4) dominates for an exponential tail, φ → (2/Z) E(r/κ), and the bcc-to-fcc ratio tends to zero because r/κ is larger for bcc.

**Each lattice's own curve**

A physical system has a different curve E_L on each lattice L. If its energy is truly pairwise with φ in the decay class, uniqueness forces every inversion of E_L on L to return that φ, as the Morse test shows. A dependence on the lattice then proves that the energy is not a sum of such pair terms. The second-moment form

E = Σ A e^(−P(d/d₀−1)) − [ Σ ξ² e^(−2Q(d/d₀−1)) ]^½

with sums over the neighbour distances d, shows this in closed form at large distance. Put y = x/d₀ − 1 and let P > Q. For large x each sum is dominated by its first shell, the repulsion Z A e^(−Py) becomes negligible against e^(−Qy), and E → −ξ√Z e^(−Qy). The first term of (4) gives

φ_L(r) → −2ξ Z^(−½) e^(−Q(r/d₀−1)),  φ_L/φ_fcc → (12/Z)^½

The strength per bond falls as Z^(−½), and the inverted potential carries the Z of the lattice it came from. With the round parameters A = 0.1 eV, ξ = 1.5 eV, P = 10, Q = 3, d₀ = 2.5 Å, the ratios at r = 50 Å, a distance chosen only to reach the limit, are 1.00000 (hcp), 1.22466 (bcc) and 1.41421 (sc), against 1.00000, 1.22474 and 1.41421. The bcc shortfall is the second term of (4): relative to the first it is [I(4/3)/I(1)] e^(−Q(√(4/3)−1) r/d₀) = −(3/4) e^(−9.28) ≈ −7·10⁻⁵, which matches the printed ratio within its rounding.

At bonding distances the limit is no guide. At 3 Å the potentials are −0.31271 eV (fcc), −0.31273 eV (hcp), −0.31095 eV (bcc) and −0.33329 eV (sc). The bcc value is weaker than the fcc value by 0.00176 eV, 0.6% of the latter, although the asymptotic ratio has it stronger by 22%. Near-agreement between lattices therefore does not show that an energy is pairwise: at 3 Å fcc and hcp agree to 0.00002 eV for a model whose whole attraction is many-body. The inverted potential is exact for uniform dilation of the lattice it was derived on; for shear, vacancies, surfaces or another structure it is a model assumption that the single curve E(x) cannot test. The numerical check that follows asserts the coefficients with u ≤ 22 against a direct matrix inverse of R, the bound (6) on partial sums for each lattice, the bound (7) on the signed fcc tail at p = 6, the round trips, the bulk modulus and the large-distance limits of the second-moment model.

Numbers as computed

```
cutoff u <= 150; long fcc series n <= 3000 (u, r, I dimensionless)
fcc n:r:I  1:12:1/12  2:6:-1/24  3:24:-1/6  4:12:-1/16
fcc n:r:I  5:24:-1/6  6:8:1/9  7:48:-1/3  8:6:1/32
fcc n:r:I  9:36:1/12  10:24:0  11:24:-1/6  12:24:7/72
fcc n:r:I  13:72:-1/2  14:0:1/3  15:48:1/3  16:12:-1/64
fcc empty shells: [14, 30, 46, 56, 62]
hcp u:r:I  1:12:1/12  2:6:-1/24  8/3:2:-1/72  3:18:-1/8
hcp u:r:I  11/3:12:-1/12  4:6:-1/48  5:12:-1/12  16/3:0:1/72
bcc u:r:I  1:8:1/8  4/3:6:-3/32  16/9:0:9/128  64/27:0:-27/512
bcc u:r:I  8/3:12:-3/16  256/81:0:81/2048  32/9:0:9/32  11/3:24:-3/8
sc u:r:I  1:6:1/6  2:12:-1/3  3:8:-2/9  4:6:1/2
sc u:r:I  5:24:-2/3  6:24:2/9  8:12:-1  9:30:-29/54
fcc: Z=12 shells=139 size S=150 p*=4.0845 kappa=1.80940
hcp: Z=12 shells=328 size S=754 p*=4.0845 kappa=1.80940
bcc: Z=8 shells=150 size S=631 p*=4.7229 kappa=1.75888
sc: Z=6 shells=127 size S=141 p*=4.5790 kappa=1.61199
fcc L_4.5=19.68046  sum|I|n^-2.25=0.13809  bound=0.23151
fcc p=6: L=14.453921 1/L=0.069185379 sum I=0.069185380 bound=5.7e-04
fcc p=12: L=12.131880 1/L=0.082427454 sum I=0.082427454 bound=2.1e-14
Morse D=0.3 eV alpha=1.5 1/A r_e=2.8 A; max recovery error 2.6e-15 eV
Morse error at r_e without closure: fcc 2.398e-05 eV, bcc 0.1255 eV
Rose E0=4.0 eV r0=1.5 A l=0.3 A V0=14.1372 A^3
B formula 0.78595 eV/A^3 = 125.92 GPa; pair sum 0.78595 eV/A^3
Rose max round-trip error 5.8e-15 eV
fcc x0 term n=1: E=-4.00000 eV  2*I*E=-0.66667 eV
fcc x0 term n=2: E=-1.54845 eV  2*I*E=0.12904 eV
fcc x0 term n=3: E=-0.47956 eV  2*I*E=0.15985 eV
fcc x0 term n=4: E=-0.16171 eV  2*I*E=0.02021 eV
fcc phi(x0)=-0.33683 eV
Rose fcc: x0=2.7141 A r_min=3.0120 A phi_min=-0.43279 eV phi(3 A)=-0.43268 eV
Rose hcp: x0=2.7141 A r_min=3.0119 A phi_min=-0.43277 eV phi(3 A)=-0.43266 eV
Rose bcc: x0=2.6383 A r_min=3.0121 A phi_min=-0.43607 eV phi(3 A)=-0.43596 eV
Rose sc: x0=2.4180 A r_min=2.8615 A phi_min=-0.58316 eV phi(3 A)=-0.56434 eV
hcp: max|phi-phi_fcc| on 2-5 A 0.00064 eV; E(V0) with phi_fcc -3.99990 eV
bcc: max|phi-phi_fcc| on 2-5 A 0.00961 eV; E(V0) with phi_fcc -3.98322 eV
sc: max|phi-phi_fcc| on 2-5 A 0.31748 eV; E(V0) with phi_fcc -3.11062 eV
second moment A=0.1 eV xi=1.5 eV P=10.0 Q=3.0 d0=2.5 A
2nd moment fcc: E(d0)=-4.16483 eV phi(3 A)=-0.31271 eV ratio(50 A)=1.00000 sqrt(12/Z)=1.00000
2nd moment hcp: E(d0)=-4.16505 eV phi(3 A)=-0.31273 eV ratio(50 A)=1.00000 sqrt(12/Z)=1.00000
2nd moment bcc: E(d0)=-3.99181 eV phi(3 A)=-0.31095 eV ratio(50 A)=1.22466 sqrt(12/Z)=1.22474
2nd moment sc: E(d0)=-3.38635 eV phi(3 A)=-0.33329 eV ratio(50 A)=1.41421 sqrt(12/Z)=1.41421
```
